\section*{Three Lowest-Landau-Level Electrons at L = 9: Hard-Core Diagonalization and Laughlin's State}

\section{A zero that the matrix does not show}

For three spin-polarized electrons at total angular momentum nine, the interaction matrix has seven rows. Its diagonal entries run from $0.5156$ to $1.5000$ in units of the pair energy $V_1$, and most off-diagonal entries are nonzero. Yet its lowest eigenvalue is zero, the next is $0.5625$, and the weights of the zero-energy vector are $0,0,1,6,3,6,15$ divided by $31$. This note derives the matrix, the zero, the fractions and the rest of the spectrum, in a form that can be coded directly.

The electrons move in a plane in a perpendicular field $B$, in symmetric gauge. Lengths are in units of $\ell_B=\sqrt{\hbar/eB}$, angular momenta in units of $\hbar$, and the sense of rotation is chosen so that the lowest-level orbitals are
\begin{equation}
\phi_m=\frac{z^m e^{-|z|^2/4}}{\sqrt{2\pi\,2^m m!}},\qquad m=0,1,2,\dots
\end{equation}
The norm follows from $u=r^2/2$: $2\pi\int_0^\infty r^{2m+1}e^{-r^2/2}dr=2\pi 2^m\int_0^\infty u^me^{-u}du=2\pi2^mm!$. The constant kinetic energy is dropped, and there is no trap or background charge. The model is
\begin{equation}
H=V_1\sum_{i<j}P_{ij}(1),\qquad V_1>0,
\end{equation}
where $P_{ij}(l)$ projects the pair $ij$ onto relative angular momentum $l$. Spin-polarized pairs have odd $l$, so $H$ penalizes the closest approach open to them.

\section{The pair amplitude}

Let $b^\dagger|m\rangle=\sqrt{m+1}\,|m+1\rangle$. On the polynomial part of a wavefunction $b^\dagger$ is multiplication by $z/\sqrt2$ and $b$ is $\sqrt2\,\partial_z$. For two particles define $b_r^\dagger=(b_1^\dagger-b_2^\dagger)/\sqrt2$ and $b_c^\dagger=(b_1^\dagger+b_2^\dagger)/\sqrt2$. The state with relative momentum one and total pair momentum $S$ is
\begin{equation}
\frac{b_r^\dagger(b_c^\dagger)^{S-1}}{\sqrt{(S-1)!}}|0\rangle
=\frac{2^{-S/2}}{\sqrt{(S-1)!}}(b_1^\dagger-b_2^\dagger)(b_1^\dagger+b_2^\dagger)^{S-1}|0\rangle .
\end{equation}
With $a+b=S$, the coefficient of $(b_1^\dagger)^a(b_2^\dagger)^b$ in the product is
\begin{equation}
\binom{S-1}{a-1}-\binom{S-1}{a}=\frac{(S-1)!}{a!\,b!}(a-b).
\end{equation}
Since $(b_1^\dagger)^a(b_2^\dagger)^b|0\rangle=\sqrt{a!b!}\,|a,b\rangle$, the amplitude on $|a,b\rangle$ is $2^{-S/2}\sqrt{(S-1)!/(a!b!)}\,(a-b)$. Projection on the normalized determinant $(|a,b\rangle-|b,a\rangle)/\sqrt2$ multiplies it by $\sqrt2$. The sign of the whole pair state cancels in a projector, so it may be reversed:
\begin{equation}
g(a,b)=\sqrt2\,2^{-S/2}\sqrt{\frac{(S-1)!}{a!\,b!}}\,(b-a),\qquad a<b. \label{g}
\end{equation}

\section{The matrix as a square}

With fermion operators $c_m$, define $A_S=\sum_{a<b,\,a+b=S}g(a,b)\,c_bc_a$. Then $H=V_1\sum_SA_S^\dagger A_S$. Write a three-electron determinant as $|abc\rangle=c_a^\dagger c_b^\dagger c_c^\dagger|0\rangle$ with $a<b<c$. Anticommutation gives
\begin{align}
c_bc_a|abc\rangle&=+|c\rangle, &
c_cc_a|abc\rangle&=-|b\rangle, &
c_cc_b|abc\rangle&=+|a\rangle .
\end{align}
At fixed $L$, $A_S$ leaves one electron in orbital $k=L-S$. Different $S$ therefore give orthogonal results, which can be stacked as rows $k$ of one real matrix $R$. The column of $|abc\rangle$ has three entries: $g(a,b)$ in row $c$, $-g(a,c)$ in row $b$ and $g(b,c)$ in row $a$. Hence
\begin{equation}
H/V_1=R^{T}R,\qquad E=V_1\|Ru\|^2\ge0,\qquad E=0\iff Ru=0
\end{equation}
for a normalized amplitude vector $u$.

As a sample entry take $|018\rangle$. Equation (\ref{g}) gives $g(0,1)^2=1$, $g(0,8)^2=2\cdot2^{-8}\cdot64/8=1/16$ and $g(1,8)^2=2\cdot2^{-9}\cdot49=49/256$. Their sum, $1.2539$, is the first diagonal entry.

\section{Solving for the zero-energy vector}

Let $d(a,b,c)$ be the coefficient of $z_1^az_2^bz_3^c$ in the antisymmetric polynomial. Each monomial carries the norm factor of its orbitals, and $2^{(a+b+c)/2}$ is common at fixed $L$, so $u_{abc}\propto d(a,b,c)\sqrt{a!b!c!}$. In row $k$ the product $g(a,b)\sqrt{a!b!k!}$ equals $(b-a)$ times a factor that depends on $k$ alone. The factorials cancel:
\begin{equation}
\sum_{a<b,\;a+b=9-k}(b-a)\,d(a,b,k)=0,\qquad k=0,\dots,8. \label{con}
\end{equation}
The seven determinants are $018,027,036,045,126,135,234$. Reordering each $d(a,b,k)$ to increasing indices gives
\begin{align}
k=8:&\quad d_{018}=0, & k=7:&\quad 2d_{027}=0,\nonumber\\
k=6:&\quad 3d_{036}+d_{126}=0, & k=5:&\quad 4d_{045}+2d_{135}=0,\nonumber\\
k=4:&\quad -5d_{045}+d_{234}=0, & k=3:&\quad -6d_{036}-4d_{135}-2d_{234}=0.
\end{align}
From $k=5$ and $k=4$, $d_{135}=-2d_{045}$ and $d_{234}=5d_{045}$. Then $k=3$ reads $-6d_{036}+8d_{045}-10d_{045}=0$, so $d_{045}=-3d_{036}$. With $d_{036}=1$,
\begin{equation}
(d_{036},d_{045},d_{126},d_{135},d_{234})=(1,-3,-3,6,-15). \label{d}
\end{equation}
The three remaining equations hold:
\begin{align}
k=2:&\quad -7d_{027}-5d_{126}+d_{234}=15-15=0,\nonumber\\
k=1:&\quad -8d_{018}+4d_{126}+2d_{135}=-12+12=0,\nonumber\\
k=0:&\quad 7d_{018}+5d_{027}+3d_{036}+d_{045}=3-3=0.
\end{align}
Only the overall scale was free, so the zero-energy state is unique at $L=9$.

The values $d^2a!b!c!$, in the order of (\ref{d}), are $4320$, $25920$, $12960$, $25920$, $64800$. They add to $133920=31\times4320$, which gives the weights $1,6,3,6,15$ over $31$. Nearly half the weight, $0.484$, sits in the compact determinant $234$.

\section{Why it is Laughlin's state}

The candidate is
\begin{equation}
\Psi=(z_2-z_1)^3(z_3-z_1)^3(z_3-z_2)^3
\end{equation}
times the Gaussian. Its coefficients follow from its expansion in $z_1$:
\begin{align}
z_1^0:&\quad z_2^3z_3^3(z_3-z_2)^3,\nonumber\\
z_1^1:&\quad -3z_2^2z_3^2(z_2+z_3)(z_3-z_2)^3,\nonumber\\
z_1^2:&\quad 3z_2z_3(z_3^2+3z_2z_3+z_2^2)(z_3-z_2)^3.
\end{align}
The first line has no $z_2z_3^8$ or $z_2^2z_3^7$, and gives $d_{036}=1$, $d_{045}=-3$. The second gives $d_{126}=-3$ and $d_{135}=-3(1-3)=6$. The third gives $d_{234}=3(3-9+1)=-15$. This is (\ref{d}).

The structural reason also settles other $L$. Expand any antisymmetric polynomial in $z_i-z_j$ at fixed $z_i+z_j$. Only odd powers occur, and different powers are different relative momenta. Zero energy removes the linear term, so $(z_i-z_j)^3$ divides the polynomial. The three factors have no common divisor, so their product $\Psi$ divides it too. The quotient is a symmetric polynomial of degree $L-9$. None exists for $L<9$. There is a constant at $L=9$ and one choice, $z_1+z_2+z_3$, at $L=10$; then there are two at $L=11$ and three at $L=12$. The computed numbers of zero-energy states agree for $L=3$ to $12$.

\section{The other six levels}

Introduce $b_s=(b_1+b_2-2b_3)/\sqrt6$ and the centre-of-mass operator $b_C=(b_1+b_2+b_3)/\sqrt3$. $H$ commutes with $b_C^\dagger$, so a level with the centre of mass at rest at momentum $K$ reappears at every $L>K$.

At rest, the one state with pair 12 at $l=1$ is $|w\rangle=b_r^\dagger(b_s^\dagger)^n|0\rangle/\sqrt{n!}$, with $n=K-1$. Let $\mathcal A$ be the antisymmetrizer. The three pairs contribute equally between antisymmetric states, so
\begin{equation}
\mathcal A(H/V_1)\mathcal A=3\,\mathcal A|w\rangle\langle w|\mathcal A .
\end{equation}
This has rank at most one, with eigenvalue $E_K/V_1=3\langle w|\mathcal A|w\rangle$. Write $\mathcal A=\frac16(1-\Pi_{12}-\Pi_{13}-\Pi_{23}+\Pi_{13}\Pi_{12}+\Pi_{12}\Pi_{13})$, where $\Pi_{ij}$ exchanges particles. Since $\Pi_{12}|w\rangle=-|w\rangle$ and $\Pi_{23}=\Pi_{12}\Pi_{13}\Pi_{12}$, both $\Pi_{13}$ and $\Pi_{23}$ have the mean $p=\langle w|\Pi_{13}|w\rangle$, and both cyclic terms have mean $-p$. Thus $E_K/V_1=\frac12(2-4p)=1-2p$.

Exchange of particles 1 and 3 maps
\begin{equation}
b_r^\dagger\to\tfrac12b_r^\dagger-\tfrac{\sqrt3}{2}b_s^\dagger,\qquad
b_s^\dagger\to-\tfrac{\sqrt3}{2}b_r^\dagger-\tfrac12b_s^\dagger .
\end{equation}
The coefficient of $b_r^\dagger(b_s^\dagger)^n$ in the transformed product is
\begin{equation}
p=\tfrac12\left(-\tfrac12\right)^n+\tfrac34n\left(-\tfrac12\right)^{n-1}
=\left(-\tfrac12\right)^n\frac{1-3n}{2},
\end{equation}
and therefore
\begin{equation}
\frac{E_K}{V_1}=1+\left(-\tfrac12\right)^{K-1}(3K-4). \label{level}
\end{equation}
At $K=4$ this vanishes because $\mathcal A|w\rangle=0$: there is no such electron state. For large $K$ it tends to one, the energy of one close pair with the third electron far away.

At $L=9$ the formula supplies $K=3,5,6,7,8,9$, with energies $2.25$, $1.6875$, $0.5625$, $1.2656$, $0.8438$ and $1.0898$ in units of $V_1$. With the Laughlin zero they exhaust the seven states. Their sum, $7.699$, equals the trace of the matrix. The first excitation, $9V_1/16$, is the $K=6$ level with three centre-of-mass quanta added. It is a gap at fixed $L$ for three electrons, not a bulk gap.

A trap can select $L=9$. Suppose it adds energy $\alpha L$ with $\alpha>0$. Among zero-energy states $L=9$ is then lowest. Against smaller $L$, the lowest levels are $9/4$ at $L=3,4$, then $27/16$ at $L=5$ and $9/16$ at $L=6,7,8$. The tightest condition comes from $L=6$: $9\alpha<6\alpha+9V_1/16$, or $\alpha<3V_1/16$. A stronger trap compresses the droplet out of the Laughlin state. That any weaker trap will do is special to the hard core: the lowest Coulomb energy falls in steps as the electrons spread to larger $L$ (it is the same at $L=9$ and $10$, lower at $11$ and lower again at $12$), so the trap must then also be strong enough to hold them at $L=9$.

\section{Scheme, cost and stability}

\begin{verbatim}
input L
list all a<b<c with a+b+c = L
R = zero matrix, rows k=0..L, one column per triple
for each triple (a,b,c):
    R[c] += g(a,b);  R[b] -= g(a,c);  R[a] += g(b,c)
diagonalize R^T R           # energies / V1
null space of R             # zero-energy amplitudes
divide by sqrt(a! b! c!)    # polynomial coefficients
if L = 9: compare with expanded product, up to one factor
\end{verbatim}

The number $D$ of triples grows as $L^2/12$. $R$ has at most $3D$ nonzero entries, while dense diagonalization of $R^TR$ costs of order $D^3\sim L^6$. The nonzero levels are also those of $RR^T$, which has only $L+1$ rows, so they cost of order $L^3$ once that matrix is formed.

In floating point the zero appears as a number of the order of the rounding unit times the largest level, $2.25$. It should be judged against the gap $0.5625$. Singular values of $R$ are square roots of energies, so a null-space threshold has to be set on $R$ itself; the root of a rounded zero energy can be near $10^{-8}$. For $L=9$ the integer equations (\ref{con}) avoid the question. For large $L$, $g$ should be formed from logarithms of factorials to prevent overflow.

Two faults leave clear signatures.
\begin{itemize}
\item If the minus sign in row $b$ is lost, $k=4$ gives $d_{234}=-5d_{045}$ and $k=3$ becomes $6d_{036}+4d_{135}+2d_{234}=0$, so $d_{045}=d_{036}/3$. Row $k=0$ still demands $d_{045}=-3d_{036}$. All coefficients vanish and the zero level disappears.
\item If polynomial coefficients are used as amplitudes without the factorials, the weight of $234$ becomes $225/280=0.80$ instead of $0.484$.
\end{itemize}

An independent construction guards against an error in $g$. The relative angular momentum operator was diagonalized numerically for each pair, and $H$ was built in the basis without exchange symmetry and then antisymmetrized. For $L=3$ to $12$ it reproduced $R^TR$ and the levels (\ref{level}).

\section{From the hard core to Coulomb repulsion}

For a general interaction $V_1P_{ij}(1)$ becomes $\sum_lV_lP_{ij}(l)$. In an ideally thin layer the relative density is proportional to $r^{2l}e^{-r^2/4}$, and $t=r^2/4$ gives
\begin{equation}
V_l=E_C\frac{\int_0^\infty r^{2l}e^{-r^2/4}dr}{\int_0^\infty r^{2l+1}e^{-r^2/4}dr}
=E_C\frac{\Gamma(l+\frac12)}{2\,l!},\quad
E_C=\frac{e^2}{4\pi\epsilon_0\epsilon\,\ell_B}.
\end{equation}

Take $B=15$ T and permittivity $\epsilon=12.9$. Then $\ell_B=6.62$ nm, $E_C=16.85$ meV and $V_1=(\sqrt\pi/4)E_C=7.47$ meV. The hard-core gap is $0.5625\times7.467=4.20$ meV, or $48.7$ K. But $V_3=4.67$ meV is no small correction to $V_1$.

The ratio $V_3/V_1$ alone does not measure the damage to the state. A constant added to every odd $V_l$ shifts all levels by three times that constant and changes no state, so only differences matter. Symmetry restricts the mixing as well. Coulomb repulsion also leaves the centre-of-mass motion unchanged, and of the seven states at $L=9$ only two have the centre of mass at rest: Laughlin's state and the $K=9$ level of (\ref{level}). Laughlin's state can therefore mix with that one state only, and a high overlap is a less severe test than seven dimensions suggest. The freedom to add a constant also makes the hard-core gap ambiguous: subtracting $V_3$ first leaves a strength of $2.80$ meV and a gap of $1.58$ meV. Full Coulomb diagonalization in the lowest level gives a gap of $2.34$ meV and an overlap of $0.991$ with Laughlin's state. This gap lies between the two estimates but belongs to a different excitation: the lowest one is now the $K=8$ level with one centre-of-mass quantum added, and the $K=6$ level lies higher.

The mean number of pairs at each $l$ in that state is $N_1=0$, $N_3=1.470$, $N_5=0.980$, $N_7=0.381$, $N_9=0.169$. These add to three pairs. Their mean momentum is also fixed, since
\begin{equation}
\sum_{i<j}\frac{(b_i^\dagger-b_j^\dagger)(b_i-b_j)}{2}
=\frac32\left(L-b_C^\dagger b_C\right),
\end{equation}
and $b_C\Psi=0$ because $\Psi$ depends on differences only. Hence $\sum_l lN_l=27/2$, as the computed numbers confirm. The Coulomb energy $\sum_lN_lV_l=12.121$ meV lies $0.047$ meV above the Coulomb ground energy of $12.074$ meV at the same $L$. The excess is $2\%$ of the Coulomb gap of $2.34$ meV. It is set, however, by the one level that can mix, the other state with the centre of mass at rest, which lies $2.62$ meV above the ground state: $(1-0.991^2)\times2.62=0.047$ meV. A percentage of the total energy would mean less, since that total contains a constant that changes no state.

\section{Beside a real inversion layer}

These inputs are rough values for a GaAs heterojunction, with mass $0.067\,m_e$, $|g|=0.44$, mean electron depth $8$ nm, mobility $10^6$ cm$^2$/Vs and temperature $0.1$ K. Filling one third at 15 T means a density of $1.2\times10^{11}$ cm$^{-2}$. Measured activation gaps at this filling are, roughly, several kelvin, so the hard-core $48.7$ K is far from typical; it also describes a different excitation. Real layers have finite depth. With a density proportional to $\zeta^2e^{-\beta\zeta}$ at depth $\zeta$, where $3/\beta=8$ nm, $V_1$ falls by $9\%$ to $6.77$ meV, the Coulomb gap falls from $2.34$ to $1.91$ meV and the overlap becomes $0.989$. A depth of $8$ nm is small for this density. The variational estimate $\beta^3=12me^2(n_d+\frac{11}{32}n)/(\hbar^2\epsilon_0\epsilon)$, with effective mass $m$, electron density $n$ and depletion density $n_d$, gives a mean depth of $10.9$ nm for $n_d=10^{11}$ cm$^{-2}$ and $16.4$ nm for $n_d=0$. The Coulomb gap is then $1.74$ and $1.47$ meV. Landau-level mixing is left out of these numbers. $E_C$ is $0.65$ of the cyclotron energy, $25.9$ meV, so the two scales are not well separated. The crude second-order scale $V_1^2/\hbar\omega_c=2.15$ meV, with the thin-layer $V_1$, is comparable to the gap. It is not a computed shift, and this calculation does not tell how much mixing changes the gap.

Without mixing, the polarized state is also the lowest when spins may flip at fixed $L=9$. The lowest state of total spin one half lies $0.68$ meV above it in the thick layer, before the Zeeman cost of $0.38$ meV is added. Even with that cost the separation is smaller than the polarized gap of $1.91$ meV. The lowest spin excitation at this $L$ is cheaper still: turning the total spin of three halves without changing the orbital state costs only the Zeeman energy. The thermal energy is $0.009$ meV. The mobility gives a broadening $\hbar/\tau=0.017$ meV, but mobility discounts small-angle scattering, so this understates the disorder felt by a level. The numerical output below lists the matrix, the constraints and these scales.

\section*{Calculated quantities}
\begin{verbatim}
determinant: Laughlin coefficient, weight
 (0, 1, 8):    0, 0 = 0.00000
 (0, 2, 7):    0, 0 = 0.00000
 (0, 3, 6):    1, 1/31 = 0.03226
 (0, 4, 5):   -3, 6/31 = 0.19355
 (1, 2, 6):   -3, 3/31 = 0.09677
 (1, 3, 5):    6, 6/31 = 0.19355
 (2, 3, 4):  -15, 15/31 = 0.48387
H/V1 in the same basis order (Laughlin sign convention):
   1.2539   0.2734   0.2506   0.1023  -0.1654  -0.1169   0.0000
   0.2734   1.5000   0.3580   0.1462   0.2067   0.0000  -0.0924
   0.2506   0.3580   1.2656   0.1340   0.4330   0.3062   0.2421
   0.1023   0.1462   0.1340   0.8672   0.0000   0.5000  -0.1976
  -0.1654   0.2067   0.4330   0.0000   1.0781   0.3094  -0.1747
  -0.1169   0.0000   0.3062   0.5000   0.3094   1.2188   0.3953
   0.0000  -0.0924   0.2421  -0.1976  -0.1747   0.3953   0.5156
integer constraints, row = orbital k left over:
 k=8: [1, 0, 0, 0, 0, 0, 0]
 k=7: [0, 2, 0, 0, 0, 0, 0]
 k=6: [0, 0, 3, 0, 1, 0, 0]
 k=5: [0, 0, 0, 4, 0, 2, 0]
 k=4: [0, 0, 0, -5, 0, 0, 1]
 k=3: [0, 0, -6, 0, 0, -4, -2]
 k=2: [0, -7, 0, 0, -5, 0, 1]
 k=1: [-8, 0, 0, 0, 4, 2, 0]
 k=0: [7, 5, 3, 1, 0, 0, 0]
levels at L=9 (V1):
 0.000000 0.562500 0.843750 1.089844 1.265625 1.687500 2.250000
E_K (V1), K=3,5,6,7,8,9:
 2.250000 1.687500 0.562500 1.265625 0.843750 1.089844
overlap of null vector with Laughlin: 1.0000000000
zero-energy states, L=3..12: [0, 0, 0, 0, 0, 0, 1, 1, 2, 3]
mean pair numbers, l=1,3,5,7,9:
 0.000000 1.469758 0.979839 0.381048 0.169355
inputs: B=15.0 T, T=0.1 K, eps=12.9
 mass=0.067 m_e, |g|=0.44, depth=8.0 nm
 mobility=1.0e+06 cm2/Vs
magnetic length: 6.624 nm
density at filling 1/3: 1.209e+11 cm^-2
Coulomb scale e^2/(4 pi eps l): 16.851 meV
thin V_l, l=1,3,5 (meV): 7.467 4.667 3.675
thick V_l, l=1,3,5 (meV): 6.774 4.493 3.590
V1-only gap at L=9: 4.200 meV = 48.7 K
thin Coulomb energy of Laughlin state: 12.1212 meV
thin Coulomb ground energy: 12.0742 meV
thin Coulomb: overlap 0.990997, gap 2.340 meV
 lowest spin-1/2 minus polarized: 0.765 meV, no Zeeman
thick Coulomb: overlap 0.988903, gap 1.906 meV
 lowest spin-1/2 minus polarized: 0.684 meV, no Zeeman
cyclotron energy: 25.918 meV
Coulomb scale / cyclotron energy: 0.650
mixing size V1^2/cyclotron energy: 2.151 meV
Zeeman energy: 0.382 meV; kT: 0.00862 meV
broadening hbar/tau from mobility: 0.0173 meV
\end{verbatim}
